# Freeze-in of Thermal Stress in a Viscous Oxide Film: a program that tests the result

```python
"""Freeze-in of thermal stress in a viscous oxide film during steady cooling.

Result under test: a Maxwell film with relaxation time
    tau(T) = tau0*exp(E/(k*T)),
cooled at constant rate q, ends with the stress of an elastic film that was
stress-free at
    T_f = T_star - gamma*delta + c2*delta**2/T_star + third order,
where tau(T_star) = k*T_star**2/(E*q), delta = k*T_star**2/E,
gamma is Euler's constant and c2 = gamma**2 + pi**2/6 + 2*gamma + 2.
Symbols: M = biaxial modulus Y/(1-nu), eta = shear viscosity,
tau = 6*eta/M, theta = E/k, eps = k*T_star/E,
mismatch = expansion of substrate minus expansion of oxide.
Scalar film stress is stored as compression in MPa (positive = compressive).
The parameters are round values in the rough regime of wet-grown silica
on silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1, expn, lambertw

k_eV = const.k / const.e
E_act = 5.0                 # eV
eta_ref = 1.0e13            # Pa s at T_ref
T_ref = 1300.0              # K
young, poisson = 70.0e9, 0.17
alpha_sub, alpha_ox = 3.5e-6, 0.5e-6
T_start, T_end = 1450.0, 300.0
q = 0.1                     # K/s

theta = E_act / k_eV
M = young / (1 - poisson)
M_MPa = M / 1e6
mismatch = alpha_sub - alpha_ox
tau_ref = 6 * eta_ref / M
tau0 = tau_ref * np.exp(-theta / T_ref)


def tau(T):
    return tau_ref * np.exp(theta * (1 / T - 1 / T_ref))


def cool(start=T_start, end=T_end, rate=q, relax=tau, initial=0.0,
         mismatch_of_T=lambda T: mismatch, volume_nm3=0.0):
    """Integrate the film stress in time; return compression in MPa."""
    def rhs(t, y):
        T = start - rate * t
        x = abs(y[0]) * 1e6 * volume_nm3 * 1e-27 / (4 * const.k * T)
        speedup = np.sinh(x) / x if x > 1e-8 else 1.0
        return [M_MPa * mismatch_of_T(T) * rate - y[0] * speedup / relax(T)]
    sol = solve_ivp(rhs, (0, (start - end) / rate), [initial],
                    method="LSODA", rtol=1e-10, atol=1e-10)
    assert sol.success
    return sol.y[0, -1]


def stress_free_temperature(**options):
    return T_end + cool(**options) / (M_MPa * mismatch)


def memory_exponent(T):
    """Integral of dT'/(q*tau(T')) from zero to T."""
    return T * expn(2, theta / T) / (q * tau0)


def T_star_of_rate(rate):
    w = lambertw(0.5 * np.sqrt(theta / (rate * tau0))).real
    return theta / (2 * w)


# Freeze-in temperature: closed form against direct root finding.
T_star = T_star_of_rate(q)
T_root = brentq(lambda T: np.log(tau(T) * theta * q / T**2), 800, 2000,
                xtol=1e-10)
assert abs(T_star - T_root) < 1e-6
delta = T_star**2 / theta
eps = T_star / theta
h = 0.1
growth_of_tau = (tau(T_star - q * h) - tau(T_star + q * h)) / (2 * h)
assert abs(growth_of_tau - 1) < 1e-5

# Full three-component film: sign of the stress and the factor 6 in tau.
shear = young / (2 * (1 + poisson))
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))


def tensor_stress(T, viscous):
    inplane = (alpha_sub - alpha_ox) * (T - T_start) - viscous[:2]
    normal = -lame * inplane.sum() / (lame + 2 * shear)
    elastic = np.array([inplane[0], inplane[1], normal])
    return lame * elastic.sum() + 2 * shear * elastic


def tensor_rhs(t, viscous):
    T = T_start - q * t
    stress = tensor_stress(T, viscous)
    eta = eta_ref * np.exp(theta * (1 / T - 1 / T_ref))
    return (stress - stress.mean()) / (2 * eta)


tensor = solve_ivp(tensor_rhs, (0, (T_start - T_end) / q), np.zeros(3),
                   method="LSODA", rtol=1e-10, atol=1e-14)
assert tensor.success
tensor_final = tensor_stress(T_end, tensor.y[:, -1])[0] / 1e6
final_compression = cool()
assert tensor_final < 0
assert abs(tensor_final + final_compression) < 1e-3


# Memory integral in reduced form (temperatures divided by T_star).
def reduced_shift(e):
    def phi(x):
        return x * expn(2, 1 / (e * x)) * np.exp(1 / e) / e
    above = quad(lambda x: np.exp(-phi(x)), 1, 1 + 8 * e,
                 epsabs=1e-15, epsrel=1e-12, limit=300)[0]
    below = quad(lambda x: -np.expm1(-phi(x)), 1 - 40 * e, 1,
                 epsabs=1e-15, epsrel=1e-12, limit=300)[0]
    return above - below


gamma = np.euler_gamma
c2 = gamma**2 + np.pi**2 / 6 + 2 * gamma + 2
remainders = [reduced_shift(e) + gamma * e - c2 * e**2
              for e in (0.005, 0.0025)]
remainder_ratio = remainders[0] / remainders[1]
assert abs(remainder_ratio - 8) < 0.5       # third-order remainder
c3_estimate = remainders[1] / 0.0025**3

T_f = stress_free_temperature()
assert abs(T_f - T_star * (1 + reduced_shift(eps))) < 1e-3
first_term = -gamma * delta
second_term = c2 * delta**2 / T_star
T_f_formula = T_star + first_term + second_term
assert abs(T_f - T_f_formula) < 40 * eps**3 * T_star  # cubic remainder
formula_compression = M_MPa * mismatch * (T_f_formula - T_end)

# Loss of an initial growth stress, for a start too cold to erase it.
cold_start, growth_stress = 1300.0, 300.0
survivor = (cool(start=cold_start, initial=growth_stress)
            - cool(start=cold_start)) / growth_stress
assert abs(survivor - np.exp(-memory_exponent(cold_start))) < 1e-6
phi_start = memory_exponent(T_start)

# Stress already present at T_star, and width of the transition.
compression_at_star = cool(end=T_star)
leading_at_star = np.e * exp1(1) * M_MPa * mismatch * delta
assert abs(compression_at_star / leading_at_star - 1) < 2 * eps
T_10 = brentq(lambda T: memory_exponent(T) - np.log(10), 1000, 1450)
T_90 = brentq(lambda T: memory_exponent(T) - np.log(10 / 9), 1000, 1450)
width_leading = delta * np.log(np.log(10) / np.log(10 / 9))
assert abs((T_10 - T_90) / width_leading - 1) < 5 * eps

# Dependence on cooling rate.
slope = delta / (1 + 2 * eps)
up, down = q * np.exp(0.01), q * np.exp(-0.01)
slope_star = (T_star_of_rate(up) - T_star_of_rate(down)) / 0.02
slope_film = (stress_free_temperature(rate=up)
              - stress_free_temperature(rate=down)) / 0.02
assert abs(slope_star / slope - 1) < 1e-4
assert abs(slope_film / slope - 1) < 2 * eps
T_f_fast = stress_free_temperature(rate=10 * q)

# A cruder criterion, tau = T/q, for comparison.
T_crude = brentq(lambda T: np.log(tau(T) * q / T), 800, 2000)
assert T_crude < T_f and abs(T_f - T_star) < abs(T_f - T_crude)

# Sizes of neglected effects, as shifts of T_f unless stated otherwise.
shift_viscosity = stress_free_temperature(relax=lambda T: 10 * tau(T)) - T_f
shift_spread = 0.5 * sum(stress_free_temperature(
    relax=lambda T, f=f: f * tau(T)) for f in (0.1, 10.0)) - T_f
E_glass = 3.0


def tau_glass(T):
    if T >= T_star:
        return tau(T)
    return tau(T_star) * np.exp(E_glass / k_eV * (1 / T - 1 / T_star))


shift_glass = stress_free_temperature(relax=tau_glass) - T_f
volume = 0.3
shift_eyring = stress_free_temperature(volume_nm3=volume) - T_f
shift_modulus = stress_free_temperature(relax=lambda T: tau(T) / 1.1) - T_f


def varying_mismatch(T):
    return 2e-6 + 2e-6 * (T - 300) / 1000


T_mid = 800.0
mid_constant = cool(end=T_mid)
mid_varying = cool(end=T_mid, mismatch_of_T=varying_mismatch)
end_varying = cool(mismatch_of_T=varying_mismatch)

# Substrate compliance from force and moment balance of the bilayer.
film_nm, wafer_nm, M_sub = 100.0, 725000.0, 180.0e9
r, m = film_nm / wafer_nm, M / M_sub
z_top = 0.5 + r
film_moments = [m * r, m * (z_top**2 - 0.25) / 2, m * (z_top**3 - 0.125) / 3]
balance = np.array([[1 + film_moments[0], film_moments[1]],
                    [film_moments[1], 1 / 12 + film_moments[2]]])
stretch, bend = np.linalg.solve(balance, film_moments[:2])
relief = stretch + bend * (0.5 + r / 2)
assert abs(relief / (4 * m * r) - 1) < 2e-3

T_use = 400.0
log_tau_use = np.log10(tau(T_use))


def show(label, value, form, unit=""):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Activation energy E", E_act, ".1f", "eV")
show("Boltzmann constant k", k_eV, ".6e", "eV/K")
show("Viscosity at reference", eta_ref, ".1e", "Pa s")
show("Reference temperature", T_ref, ".0f", "K")
show("Young modulus of oxide", young / 1e9, ".0f", "GPa")
show("Poisson ratio of oxide", poisson, ".2f")
show("Biaxial modulus M", M / 1e9, ".2f", "GPa")
show("Expansion, substrate", alpha_sub, ".1e", "1/K")
show("Expansion, oxide", alpha_ox, ".1e", "1/K")
show("Start temperature", T_start, ".0f", "K")
show("End temperature", T_end, ".0f", "K")
show("Cooling rate q", q, ".2f", "K/s")
show("tau at reference", tau_ref, ".1f", "s")
show("Prefactor tau0", tau0, ".3e", "s")
show("T_star", T_star, ".2f", "K")
show("tau at T_star", tau(T_star), ".1f", "s")
show("d tau/dt at T_star", growth_of_tau, ".5f")
show("delta", delta, ".2f", "K")
show("eps = k T_star/E", eps, ".5f")
show("Second-order coefficient c2", c2, ".4f")
show("Remainder ratio, eps 0.005 to 0.0025", remainder_ratio, ".3f")
show("Remainder/eps^3 at eps 0.0025", c3_estimate, ".2f")
show("First-order shift", first_term, ".2f", "K")
show("Second-order shift", second_term, ".2f", "K")
show("T_f from formula", T_f_formula, ".2f", "K")
show("T_f from time integration", T_f, ".2f", "K")
show("Final stress, formula", -formula_compression, ".2f", "MPa")
show("Final stress, time integration", -final_compression, ".2f", "MPa")
show("Final stress, three-component film", tensor_final, ".2f", "MPa")
show("Final stress converted", -final_compression * 1e6 * 1e-30 / const.e,
     ".4e", "eV/angstrom^3")
show("Stress at T_star, integrated", -compression_at_star, ".2f", "MPa")
show("Stress at T_star, leading order", -leading_at_star, ".2f", "MPa")
show("Survival width 10-90%, full", T_10 - T_90, ".1f", "K")
show("Survival width 10-90%, leading", width_leading, ".1f", "K")
show("Phi at start temperature", phi_start, ".1f")
show("Initial stress kept, start 1300 K", survivor, ".4f")
show("dT_star/d ln q", slope, ".2f", "K")
show("dT_f/d ln q, integrated", slope_film, ".2f", "K")
show("T_f at ten times q", T_f_fast, ".2f", "K")
show("Crude rule tau = T/q gives", T_crude, ".2f", "K")
show("T_f shift, viscosity x10", shift_viscosity, ".2f", "K")
show("T_f shift, half tau/10 and half tau*10", shift_spread, ".2f", "K")
show("Activation energy of frozen glass", E_glass, ".1f", "eV")
show("T_f shift, frozen glass", shift_glass, ".2f", "K")
show("Activation volume for assisted flow", volume, ".1f", "nm^3")
show("T_f shift, stress-assisted flow", shift_eyring, ".3f", "K")
show("T_f shift, hot modulus +10%", shift_modulus, ".2f", "K")
show("Stress at 800 K, constant mismatch", -mid_constant, ".1f", "MPa")
show("Same, mismatch 2e-6 to 4e-6 /K (300-1300 K)", -mid_varying, ".1f",
     "MPa")
show("Stress at 300 K, varying mismatch", -end_varying, ".1f", "MPa")
show("Film thickness", film_nm, ".0f", "nm")
show("Wafer thickness", wafer_nm, ".0f", "nm")
show("Biaxial modulus of wafer", M_sub / 1e9, ".0f", "GPa")
show("Stress fraction relieved by wafer", relief, ".3e")
show("log10(tau/s) at 400 K", log_tau_use, ".1f")
print("every check passed")
```

It prints:

```
Activation energy E: 5.0 eV
Boltzmann constant k: 8.617333e-05 eV/K
Viscosity at reference: 1.0e+13 Pa s
Reference temperature: 1300 K
Young modulus of oxide: 70 GPa
Poisson ratio of oxide: 0.17
Biaxial modulus M: 84.34 GPa
Expansion, substrate: 3.5e-06 1/K
Expansion, oxide: 5.0e-07 1/K
Start temperature: 1450 K
End temperature: 300 K
Cooling rate q: 0.10 K/s
tau at reference: 711.4 s
Prefactor tau0: 2.940e-17 s
T_star: 1325.37 K
tau at T_star: 302.7 s
d tau/dt at T_star: 1.00000
delta: 30.27 K
eps = k T_star/E: 0.02284
Second-order coefficient c2: 5.1325
Remainder ratio, eps 0.005 to 0.0025: 7.869
Remainder/eps^3 at eps 0.0025: -28.62
First-order shift: -17.47 K
Second-order shift: 3.55 K
T_f from formula: 1311.45 K
T_f from time integration: 1311.05 K
Final stress, formula: -255.91 MPa
Final stress, time integration: -255.81 MPa
Final stress, three-component film: -255.81 MPa
Final stress converted: -1.5966e-03 eV/angstrom^3
Stress at T_star, integrated: -4.59 MPa
Stress at T_star, leading order: -4.57 MPa
Survival width 10-90%, full: 87.0 K
Survival width 10-90%, leading: 93.4 K
Phi at start temperature: 49.1
Initial stress kept, start 1300 K: 0.6756
dT_star/d ln q: 28.95 K
dT_f/d ln q, integrated: 28.39 K
T_f at ten times q: 1379.72 K
Crude rule tau = T/q gives: 1222.13 K
T_f shift, viscosity x10: 68.67 K
T_f shift, half tau/10 and half tau*10: 3.18 K
Activation energy of frozen glass: 3.0 eV
T_f shift, frozen glass: -30.17 K
Activation volume for assisted flow: 0.3 nm^3
T_f shift, stress-assisted flow: -0.017 K
T_f shift, hot modulus +10%: -2.70 K
Stress at 800 K, constant mismatch: -129.3 MPa
Same, mismatch 2e-6 to 4e-6 /K (300-1300 K): -151.4 MPa
Stress at 300 K, varying mismatch: -256.9 MPa
Film thickness: 100 nm
Wafer thickness: 725000 nm
Biaxial modulus of wafer: 180 GPa
Stress fraction relieved by wafer: 2.585e-04
log10(tau/s) at 400 K: 46.5
every check passed
```
